# Why one Hopkins matrix fails for a thick mask

**Q.** I compute aerial images with one Hopkins matrix of transmission cross-coefficients. It holds the source and the pupil, and I multiply it by the mask spectrum. For thick masks I am told this fails. What does the method assume about the mask?

**A.** Start one step earlier, with Abbe's sum. Take a mask of period $p$ lit by a plane wave of unit amplitude whose direction sine is $s$. With $k=\omega/c$ (in atomic units $c=1/\alpha$) and $\lambda=2\pi/k$, the diffraction orders leave with direction sines $s+nG$, where $G=\lambda/p$. Let $a_n(s)$ be the amplitude of order $n$. The pupil $P$, centred on the chief ray, multiplies each order, so the image field is

$$e^{iksx}\sum_n P(s+nG)\,a_n(s)\,e^{2\pi inx/p}.$$

I keep $x$ at mask scale in the algebra and quote image lengths at wafer scale. The common factor $e^{iksx}$ has unit modulus and drops out of the intensity. Different source points are mutually incoherent, so their intensities add with weights $S(s)$. Writing the squared modulus as a double sum gives

$$I(x)=\sum_{n,m}\Big[\sum_s S\,P(s+nG)P^*(s+mG)\,a_n(s)a_m^*(s)\Big]e^{2\pi i(n-m)x/p}.$$

If the amplitudes are constants, $a_n(s)=m_n$, they leave the inner sum:

$$I(x)=\sum_{n,m}T_{nm}\,m_nm_m^*\,e^{2\pi i(n-m)x/p},\qquad T_{nm}=\sum_s S\,P(s+nG)P^*(s+mG).$$

This $T_{nm}$ is the Hopkins matrix. The assumption is the removal of $a_na_m^*$ from the source sum.

**Q.** When is that removal justified?

**A.** When the mask acts by multiplication. A thin mask turns the incident field $e^{iksx}$ into $t(x)e^{iksx}$. With $t(x)=\sum_n m_ne^{2\pi inx/p}$, the coefficient of $e^{ik(s+nG)x}$ is $m_n$ for every $s$. Tilting the light moves the spectrum rigidly across the pupil.

**Q.** Why does thickness spoil this? The mask is the same object whichever way I light it.

**A.** The object is the same, but light spreads sideways while it is inside. Let the electric field $\mathcal E$ lie along the lines, with incidence in the plane of periodicity and time factor $e^{-i\omega t}$. Let $z$ point into the mask. In the patterned layer

$$\partial_x^2\mathcal E+\partial_z^2\mathcal E+k^2\varepsilon(x)\mathcal E=0.$$

Insert $\mathcal E=\sum_n f_n(z)e^{ik(s+nG)x}$ and $\varepsilon=\sum_m\varepsilon_me^{ikmGx}$. Each $x$ derivative brings down $ik(s+nG)$, and the product $\varepsilon\mathcal E$ couples the orders:

$$f_n''=k^2(s+nG)^2f_n-k^2\sum_m\varepsilon_{n-m}f_m .$$

The diagonal coefficient contains

$$(s+nG)^2=s^2+2snG+n^2G^2 .$$

The middle term depends on tilt and order together. Tilt therefore changes how the orders propagate relative to one another while they are being coupled. The boundary conditions also contain the angle, through $\kappa_n=\sqrt{1-(s+nG)^2}$. If sideways propagation is neglected in the layer, and the boundaries are treated as at normal incidence, each column $x$ responds independently. The multiplying function $t(x)$ then returns.

**Q.** So any dependence of $a_n$ on angle rules out Hopkins?

**A.** No, that would be too strong. Suppose

$$a_n(s)=c(s)\,g(s+nG)\,m_n .$$

Then $a_na_m^*$ contains $|c(s)|^2$, which can be absorbed into the source, and $g(s+nG)g^*(s+mG)$, which can be absorbed into the pupil. One Hopkins matrix still works, with an altered source and pupil. I call such amplitudes separable.

A displaced mask plane is an example. If the thin mask lies a depth $D$ below the reference plane, the incoming wave gains $e^{ikD\kappa_0}$ and each reflected order gains $e^{ikD\kappa_n}$. The first is a $c(s)$ and the second is a $g(s+nG)$. This is a focus adjustment, possibly with a lateral shift because the chief ray is tilted.

The failure therefore concerns angle dependence that is not separable.

**Q.** Can you show where such a dependence comes from?

**A.** Take a reflective mask with a weak absorber of thickness $d$ on a mirror. Weak means first order in the permittivity change, whose Fourier coefficients are $\eta_n$. The mirror has coefficient $r_n$ for direction $s+nG$, referred to the absorber's lower face. Without the pattern, a unit wave in direction $j$ makes the standing wave

$$F_j(z)=e^{ik\kappa_jz}+r_je^{ik\kappa_j(2d-z)} .$$

For $n\neq0$, the diffracted field obeys, to first order,

$$f_n''+k^2\kappa_n^2f_n=-k^2\eta_nF_0 .$$

Multiply by $F_n$, use $F_n''=-k^2\kappa_n^2F_n$, and integrate:

$$\big[F_nf_n'-F_n'f_n\big]_0^d=-k^2\eta_n\int_0^dF_0F_n\,dz .$$

The upper limit gives zero, because both fields meet the same mirror condition at $z=d$. At $z=0$ the diffracted wave is outgoing, so $f_n=a_n$ and $f_n'=-ik\kappa_na_n$. With $R=r_ne^{2ik\kappa_nd}$ we have $F_n=1+R$ and $F_n'=ik\kappa_n(1-R)$. Hence

$$F_nf_n'-F_n'f_n=-ik\kappa_na_n\,[(1+R)+(1-R)]=-2ik\kappa_na_n .$$

The lower limit enters with a minus sign, so the left side is $+2ik\kappa_na_n$. Division gives

$$a_n=\frac{ik\eta_n}{2\kappa_n}\int_0^dF_0(z)F_n(z)\,dz .$$

The amplitude is an overlap of two standing waves, one set by the incoming direction and one by the outgoing direction.

For a permittivity change of $10^{-5}$ I compared this with a full coupled-wave solution. The source points were $-0.8$, $0$ and $0.7$ of the pupil radius, and the orders were $-1$, $1$ and $3$. The largest relative difference was 0.014 %.

**Q.** I would like to see the physical paths in that integral.

**A.** The product $F_0F_n$ has four terms. Two describe diffraction on the way down and diffraction on the way up:

$$r_ne^{2ik\kappa_nd}e^{ik(\kappa_0-\kappa_n)z}\quad\text{and}\quad r_0e^{2ik\kappa_0d}e^{-ik(\kappa_0-\kappa_n)z}.$$

The other two oscillate rapidly with depth, as $e^{\pm ik(\kappa_0+\kappa_n)z}$. Their integrals are at most $2/[k(\kappa_0+\kappa_n)]$ in modulus, apart from mirror factors. This is about 2 nm for 13.5 nm light near normal incidence, against a thickness of 60 nm in the example below.

Define $\Psi=kd(\kappa_0-\kappa_n)$. Since

$$\int_0^de^{\pm i\Psi z/d}dz=d\,e^{\pm i\Psi/2}\,\frac{\sin(\Psi/2)}{\Psi/2},$$

the down-pass exponent is $2kd\kappa_n+\Psi/2=kd(\kappa_0+\kappa_n)-\Psi/2$. The up-pass exponent is $2kd\kappa_0-\Psi/2=kd(\kappa_0+\kappa_n)+\Psi/2$. Together,

$$\int_0^dF_0F_n\,dz\approx d\,e^{ikd(\kappa_0+\kappa_n)}\frac{\sin(\Psi/2)}{\Psi/2}\left[r_ne^{-i\Psi/2}+r_0e^{i\Psi/2}\right].$$

In the same nine weak-absorber cases, keeping these two paths alone gave errors of at most 5.3 % of the full amplitude.

**Q.** Each exponential looks like a product of an incoming and an outgoing factor. Why is the result not separable?

**A.** Each phase factor, taken alone, is separable. Their sum is not, in general. Divide by the unperturbed zero order, $a_0=r_0e^{2ikd\kappa_0}$. The phase prefactor becomes $e^{-i\Psi}$, and

$$\frac{a_n}{a_0}\approx\frac{ikd\eta_n}{2\kappa_n}\frac{\sin(\Psi/2)}{\Psi/2}\,e^{-i\Psi/2}\left[1+\frac{r_n}{r_0}e^{-i\Psi}\right].$$

Let $\chi=\Psi+\arg(r_0/r_n)$. If the two mirror moduli are equal, the bracket is

$$1+e^{-i\chi}=2e^{-i\chi/2}\cos(\chi/2).$$

The cosine records interference between diffraction before reflection and diffraction after it. It depends jointly on the two directions.

At small angles,

$$\kappa_0-\kappa_n\approx\tfrac12[(s+nG)^2-s^2]=nGs+\tfrac12n^2G^2,$$

so the layer contributes a phase $\Psi\approx kd(nGs+n^2G^2/2)$, which changes with illumination angle.

**Q.** If I make the absorber vanishingly thin, do I recover the thin-mask rule?

**A.** Not automatically, because the mirror still has depth. The two-path approximation cannot be used here: the discarded terms also scale as $d$. The full overlap gives, as $d\to0$,

$$a_n\to\frac{ikd\eta_n}{2\kappa_n}(1+r_0)(1+r_n),\qquad n\neq0,$$

while $a_0\to r_0$. The mirror coefficients can still vary with direction. If they are constant over the angles used, and all $\kappa_n$ are close to one, the ratios $a_n/a_0$ become constant. Those are the extra conditions for the thin-mask rule.

**Q.** How can I tell whether a calculated table of amplitudes is separable, without guessing $c$ and $g$?

**A.** Form a ratio in which they cancel. Use source directions $s$ and $s+G$, and order 1 from the first and order $-1$ from the second:

$$Q(s)=\frac{a_1(s)\,a_{-1}(s+G)}{a_0(s)\,a_0(s+G)} .$$

For a separable mask the numerator is

$$c(s)g(s+G)m_1\;c(s+G)g(s)m_{-1},$$

and the denominator is

$$c(s)g(s)m_0\;c(s+G)g(s+G)m_0 .$$

All source and pupil factors cancel, leaving $Q=m_1m_{-1}/m_0^2$. If $Q$ varies with $s$, no separable model reproduces the amplitudes. A constant $Q$ would not prove separability, because other orders could still violate it.

The weak two-path model shows the variation directly. Exchanging the two directions reverses $\Psi$ and $\chi$, so the phases cancel in the product. For a symmetric line, $\eta_1=\eta_{-1}$. With equal mirror moduli,

$$Q\approx-\frac{(kd\eta_1)^2}{\kappa_0\kappa_1}\left[\frac{\sin(\Psi/2)}{\Psi/2}\right]^2\cos^2(\chi/2),$$

where all quantities refer to the pair $s,\,s+G$. A changing $\chi$ changes $Q$.

**Q.** Give me a case with numbers.

**A.** Consider an extreme-ultraviolet mask with wavelength 13.5 nm, or 91.84 eV. The wafer-side numerical aperture is 0.33, the reduction fourfold and the chief angle 6 degrees. Lines and spaces have equal width, with a wafer pitch of 64 nm and a mask pitch of 256 nm. The absorber is 60 nm thick, with index $0.950+0.031i$, over 40 Si/Mo pairs on SiO2. The source is a uniform line in the plane of incidence, from $-0.9$ to $0.9$ of the pupil radius, sampled at 37 equally spaced points.

On the mask side the pupil radius is $0.33/4=0.0825$, and $G=13.5/256=0.0527$. Thus $G$ is 0.639 pupil radii. The layer has

$$kd=\frac{2\pi\times60}{13.5}=27.9 .$$

Moving from source coordinate $-0.9$ to $0.3$ changes $s$ by $1.2\times0.0825=0.099$. For order 1 the layer phase changes by about

$$27.9\times0.0527\times0.099=0.146\ \text{rad}=8.4^\circ .$$

The calculated $\chi$ rises from $12.8^\circ$ to $36.4^\circ$, a change of $23.6^\circ$. The remaining $15^\circ$ or so comes from the mirror's angle-dependent phase. In this example the mirror contributes more to the change than the absorber thickness does.

**Q.** Does the real absorber follow the weak formula?

**A.** Not quantitatively. Its permittivity differs from one by $-0.098+0.059i$, of modulus 0.115. The single-pass strength $kd\times0.115/2$ is about 1.6, which is not small. The amplitudes must come from the coupled-wave equations. At source coordinate 0.37, I replaced the Fourier treatment of the layer by finite differences in $x$, keeping the same boundary matching and mirror. The amplitudes of orders $-2$ to $2$ agreed within 0.07 % of the zero-order amplitude.

The ratio $|a_1/a_0|$ is 0.918 at source coordinate $-0.9$, 0.954 at the centre and 0.937 at $0.3$. It does not fall steadily, as $\cos(\chi/2)$ would.

The separability ratio gives:

- at $-0.900$, $|Q|=0.865$ and phase $33.2^\circ$;
- at $-0.320$, $|Q|=0.895$ and phase $38.5^\circ$;
- at $0.261$, $|Q|=0.919$ and phase $48.5^\circ$.

The weak formula with equal mirror moduli predicts a constant phase. Its factor $\cos^2(\chi/2)$ falls from 0.988 at $-0.9$ to 0.902 at $0.3$, whereas the calculated $|Q|$ rises over most of that range and ends higher than it began. The weak model identifies a source of non-separability, but it does not give the size or direction of the effect here.

Over nine source positions, $Q$ departs from its complex mean by up to 16 %. Extending the calculation from 24 to 34 orders on each side changes $Q$ by at most 0.04 %. All four amplitudes in $Q$ belong to directions inside the pupil. A separable source and pupil correction therefore cannot reproduce this amplitude table.

**Q.** What happens to the image if I take the correct thick-mask spectrum at the chief ray and freeze it?

**A.** I gave that model its best mask-plane displacement, searched in 5 nm steps, which was 150 nm. Its images at five focus settings from $-50$ to 50 nm then differ from the angle-by-angle result by 3.1 %. This is a root-mean-square difference relative to the mean intensity; with 240 source points instead of 37 it is 3.0 %. It includes separable effects, such as a change of mirror reflectivity with angle, because the source and pupil weights were not refitted. Fitting a separable form to the amplitudes lowers the difference to about 1 %, so most of the 3.1 % is not evidence of non-separability.

To test whether angular spread causes the error, I kept the mask and the displacement fixed. I reduced the source half-width from 0.9 to 0.05 pupil radii. The error fell to 0.05 %, comparable with the 0.03 % order-truncation error of the full source (24 orders on each side against 50). The mask was just as thick, but the frozen spectrum was now nearly right for every source point.

**Q.** And in linewidth?

**A.** Set the intensity threshold so that the angle-by-angle image gives a 32.0 nm dark line in focus. At that same threshold the frozen model gives 32.3 nm. At 50 nm defocus the values are 30.2 and 30.3 nm. These last two widths depend on the source sampling: with 240 points instead of 37 they become 30.4 and 30.6 nm. The difference between the models hardly changes (0.14 nm against 0.12 nm), and the placement errors below move by at most 0.02 nm.

The placement error, frozen minus angle-by-angle and taken from the first image harmonic, is $-0.16$ nm in focus and $+0.32$ nm at 50 nm defocus. It changes by 0.49 nm between the two settings, so one fixed lateral correction cannot remove both errors.

**Q.** I could calibrate instead. Why not fit an effective spectrum to the images?

**A.** For this one source and pitch, that works rather well. I fitted five complex order amplitudes through the five focus settings, with the mask-plane displacement held at 150 nm. Started from the frozen spectrum, the fit lowered the error from 3.1 % to 0.34 %, still about ten times the truncation error. This is a local minimum; another starting point reached 0.21 %. The same fit applied to images made from a known fixed spectrum recovered them to rounding error, so the fitting procedure could reach a fixed-spectrum answer in that case.

The summed image hides the difficulty. I next used the fitted spectrum, unchanged, for the two ends of the source separately: coordinates below about $-0.5$ and above about $0.5$. The errors were 23 % and 27 % of the respective mean intensities. For the fit that reached 0.21 % they were larger still, 38.5 % and 46.2 %. These include errors of brightness as well as shape. The unfitted frozen spectrum gives only 10 % and 7 % on the same ends, and the separable amplitude fit about 4 %, so the calibration itself makes the transfer worse. Each end supplies about a quarter of the source points, so, for ends of comparable brightness, large errors must cancel in the full-source sum.

This transfer does not by itself exclude a better source and pupil correction. The variation of $Q$ does that at the amplitude level. The transfer shows what happens to this particular calibration when the source is changed.

**Q.** Is there a way to retain Hopkins matrices?

**A.** Divide the source into patches $j$ and give each its own spectrum:

$$I(x)\approx\sum_j\sum_{n,m}T_{nm}^{(j)}a_n(s_j)a_m^*(s_j)e^{2\pi i(n-m)x/p}.$$

Here $T^{(j)}$ contains only the source points in patch $j$. Near its centre,

$$a_na_m^*(s)=a_na_m^*(s_j)+(s-s_j)\,\frac{d}{ds}(a_na_m^*)\Big|_{s_j}+\cdots .$$

For a uniform, symmetric patch, the linear term sums to zero where the pupil product is constant. If that product varies smoothly, the error is second order in patch width relative to the retained term. A pupil edge crossing the patch breaks the cancellation and can leave a first-order error. In the example, with the full source sampled at 45 equally spaced points from $-0.9$ to $0.9$, a single patch leaves an image error of 6.4 %. This is the chief-ray spectrum without any mask-plane displacement. Three equal patches leave 0.6 % and nine leave 0.06 %. These figures depend somewhat on the sampling: with 240 points, one and three patches leave 6.3 % and 0.5 %. Other masks and pitches need their own check.

**Q.** How close is your example to a real scanner and mask?

**A.** The wavelength, aperture, reduction, chief angle, layer materials and thicknesses are rough typical values. The 64 nm pitch is relaxed for such a tool. The line source is a simplification, since real sources fill areas of the pupil. The mirror is ideally smooth and reflects 73 % at the chief angle; real mirrors reflect somewhat less.

A real mask also has a capping layer. Adding 2.5 nm of ruthenium changes the images by 3.5 % and moves the frozen-model error from 3.1 % to 2.6 %, with the chief-ray spectrum and mask plane chosen afresh. On the same basis, the other polarization gives 3.2 %, and lowering the absorber index by 0.01 gives 3.6 %. A wavelength 0.1 nm longer gives 3.8 %, with only the mask amplitudes changed. A scalar estimate for an out-of-plane direction sine of 0.045 gives 3.0 %.

At the wafer, two neighbouring orders placed symmetrically about the axis lose 2.2 % of their interference term if polarized in the plane of incidence. Resist, roughness, flare and lens aberrations are absent. So is the radiometric factor of a reducing lens, which strengthens the oblique orders at the wafer. Including it changes the images by about 2 %, nearly all of it brightness, and leaves the frozen-model error at 3.1 %. The linewidth differences therefore belong to this aerial-image model and are not predictions of printed lines. The program and its output give the remaining inputs and finer digits. The phase printed beside $|a_1/a_0|$ is that of $a_1/a_0$ after the phase of the 150 nm mask-plane displacement has been removed.

## Computed results

```
wavelength 13.5 nm; photon energy 91.84 eV
wafer NA 0.33; reduction 4; chief 6.0 deg
wafer pitch 64.0 nm; mask pitch 256.0 nm
absorber thickness 60.0 nm; line fraction 0.50
source edge 0.90 NA; order spacing 0.6392 NA
absorber index 0.9500+0.0310j; glass index 0.9780+0.0110j
Mo index 0.9230+0.0060j; Si index 0.9990+0.0018j
40 mirror pairs; Si 4.2 nm; Mo 2.8 nm
mirror reflectivity at chief 73.28 %
thin Hopkins maximum difference 7.77e-16 (intensity)
finite-difference amplitude difference 0.0664 %
weak-overlap maximum error 0.0143 %
two-pass maximum error 5.34 %
best mask-plane displacement 150.0 nm
source -0.90 NA: |a1/a0| 0.91839; phase -161.05 deg
  two-pass phase difference 12.81 deg
source +0.00 NA: |a1/a0| 0.95365; phase -153.73 deg
  two-pass phase difference 29.85 deg
source +0.30 NA: |a1/a0| 0.93687; phase -150.47 deg
  two-pass phase difference 36.41 deg
source -0.900 NA: |Q| 0.865139; phase 33.17 deg
source -0.320 NA: |Q| 0.895322; phase 38.47 deg
source +0.261 NA: |Q| 0.919191; phase 48.45 deg
maximum Q departure from mean 16.320 %
Q truncation change 0.03818 %
focus range -50 to 50 nm
image truncation error 0.02430 %
frozen-spectrum image error 3.090 %
same model, source edge 0.05 NA: 0.0454 %
refitted-spectrum image error 0.3395 %
synthetic refit error 1.84e-14 %
refit transferred to left end 22.593 %
refit transferred to right end 27.038 %
focus 0 nm: rigorous line 32.000 nm; frozen 32.344 nm
  frozen minus rigorous placement -0.1628 nm
focus 50 nm: rigorous line 30.188 nm; frozen 30.312 nm
  frozen minus rigorous placement 0.3239 nm
other polarization: image change 2.92 %
  frozen-model error 3.16 %
out-of-plane sine 0.045: image change 0.42 %
  frozen-model error 3.03 %
ruthenium cap 2.5 nm: image change 3.47 %
  frozen-model error 2.63 %
wavelength +0.1 nm: image change 1.14 %
  frozen-model error 3.81 %
absorber index -0.01: image change 3.57 %
  frozen-model error 3.62 %
wafer vector-overlap loss, symmetric pair 2.22 %
```
